# Ligand field of a square antiprism acting on an f shell: a numerical check

```python
# Square antiprism, V = sum B_kq C_kq, C_kq = sqrt(4pi/(2k+1)) Y_kq. Eight equal ligands at
# (theta, alpha/2 + n pi/2) and (pi-theta, -alpha/2 + n pi/2); alpha = twist, s,c = sin,cos theta,
# b_k = intrinsic single-ligand parameter (point charge -Z at distance R, or angular overlap).
# Under test: B_k0 = 8 b_k P_k(c) (even k), B44 = sqrt70/2 b4 s^4 cos2a,
# B64 = 3sqrt14/4 b6 s^4 (11c^2-1) cos2a, B54 = -i 3sqrt70/2 b5 s^4 c sin2a;
# B20 = 0 at c^2 = 1/3; [H,Jz] = 0 in f^2 at alpha = 45 deg; purity lost off 45 deg,
# for unequal caps, and through f-d mixing (S8 keeps only M + 4 n_d mod 8, n_d = number of d electrons). Energies in eV.
import numpy as np
from math import factorial as fac, pi, sqrt, sin, cos, radians as rad, degrees as deg
from scipy.special import lpmv, eval_legendre
from scipy.linalg import expm, eigh, eigvalsh
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc
from sympy.physics.wigner import wigner_3j

HA = pc['Hartree energy in eV'][0]
BOHR = pc['Bohr radius'][0]*1e10
CM = pc['electron volt-inverse meter relationship'][0]/100
Z, R_ANG, ZF, ZD, SO, GAP = 1.0, 2.4, 5.0, 2.5, 0.1, 7.0
R = R_ANG/BOHR
orbs = [(3, m) for m in range(-3, 4)] + [(2, m) for m in range(-2, 3)]
shell = np.array([0]*7 + [1]*5)
ptype = shell[:, None] + shell[None, :]      # 0 ff, 1 fd, 2 dd

def Ckq(k, q, th, ph):
    a = abs(q)
    v = sqrt(fac(k-a)/fac(k+a))*lpmv(a, k, np.cos(th))*np.exp(1j*a*ph)
    return v if q >= 0 else (-1)**a*np.conj(v)

Cm = {(k, q): np.zeros((12, 12)) for k in range(7) for q in range(-k, k+1)}
for i, (l, m) in enumerate(orbs):
    for j, (lp, mp) in enumerate(orbs):
        for k in range(abs(m-mp), 7):
            if (l+k+lp) % 2 == 0:
                Cm[k, m-mp][i, j] = (-1)**abs(m)*sqrt((2*l+1)*(2*lp+1))*float(
                    wigner_3j(l, k, lp, 0, 0, 0)*wigner_3j(l, k, lp, -m, m-mp, mp))

def slater(n, z):
    return lambda r: sqrt((2*z)**(2*n+1)/fac(2*n))*r**n*np.exp(-z*r)
uf, ud = slater(4, ZF), slater(5, ZD)
rho = [lambda r: uf(r)**2, lambda r: uf(r)*ud(r), lambda r: ud(r)**2]
b = np.array([[HA*Z*(quad(lambda r: p(r)*r**k/R**(k+1), 0, R, epsabs=1e-13)[0]
                     + quad(lambda r: p(r)*R**k/r**(k+1), R, 40, epsabs=1e-13)[0])
               for p in rho] for k in range(7)])
rk = {k: fac(8+k)/fac(8)/(2*ZF)**k for k in (2, 4, 6)}
for k in rk:
    assert abs(b[k, 0]/(HA*Z*rk[k]/R**(k+1)) - 1) < 1e-5
bf = {2: b[2, 0], 4: b[4, 0], 6: b[6, 0], 5: b[5, 1]}

def ligands(th, al, thb=None):
    thb = th if thb is None else thb
    return ([(th, al/2+n*pi/2) for n in range(4)]
            + [(pi-thb, -al/2+n*pi/2) for n in range(4)])

def multipole(ligs, kmin=1):
    V = np.zeros((12, 12), complex)
    for (k, q), C in Cm.items():
        if k >= kmin:
            V += sum(np.conj(Ckq(k, q, t, p)) for t, p in ligs)*b[k][ptype]*C
    return V

# direct 3D quadrature of sum_L Z/|r-R_L| on a grid without the ligand symmetry
xr, wr = np.polynomial.legendre.leggauss(80); rr, wr = 5*(xr+1), 5*wr
xt, wt = np.polynomial.legendre.leggauss(40); NP = 67
TH = np.repeat(np.arccos(xt), NP); PH = np.tile(2*pi*np.arange(NP)/NP+0.01, 40)
WA = np.repeat(wt, NP)*2*pi/NP
Y = np.array([sqrt((2*l+1)/(4*pi))*Ckq(l, m, TH, PH) for l, m in orbs])
def quadrature(ligs):
    pot = np.zeros((80, TH.size))
    for t, p in ligs:
        cg = np.cos(TH)*cos(t) + np.sin(TH)*sin(t)*np.cos(PH-p)
        pot += Z/np.sqrt(rr[:, None]**2 + R*R - 2*R*rr[:, None]*cg)
    ff = (Y[:7].conj()*(WA*((wr*rho[0](rr)) @ pot))) @ Y[:7].T
    fd = (Y[:7].conj()*(WA*((wr*rho[1](rr)) @ pot))) @ Y[7:].T
    return HA*ff, HA*fd
def project(blk, k, q):
    C = Cm[k, q][:7, :7] if k % 2 == 0 else Cm[k, q][:7, 7:]
    return np.sum(C*blk)/np.sum(C*C)
def closed(bb, th, al):
    s, c = sin(th), cos(th)
    B = {(k, 0): 8*bb[k]*eval_legendre(k, c) for k in (2, 4, 6)}
    B[4, 4] = B[4, -4] = sqrt(70)/2*bb[4]*s**4*cos(2*al)
    B[6, 4] = B[6, -4] = 3*sqrt(14)/4*bb[6]*s**4*(11*c*c-1)*cos(2*al)
    if 5 in bb:
        B[5, 4] = -1.5j*sqrt(70)*bb[5]*s**4*c*sin(2*al); B[5, -4] = np.conj(B[5, 4])
    return B

Lz = np.diag([float(m) for l, m in orbs]); Lp = np.zeros((12, 12))
for j, (l, m) in enumerate(orbs):
    if m < l:
        Lp[j+1, j] = sqrt(l*(l+1)-m*(m+1))
Ly = (Lp-Lp.T)/2j
def aom(ligs, e):
    d = np.diag([e[abs(m)] for m in range(-3, 4)]); V = 0
    for t, p in ligs:
        D = expm(-1j*p*Lz[:7, :7]) @ expm(-1j*t*Ly[:7, :7]); V = V + D @ d @ D.conj().T
    return V
def b_aom(e):
    return {2: 5/14*(2*e[0]+3*e[1]-5*e[3]), 4: 3/7*(3*e[0]+e[1]-7*e[2]+3*e[3]),
            6: 13/70*(10*e[0]-15*e[1]+6*e[2]-e[3])}

magic = np.arccos(1/sqrt(3)); e_ex = [0.04, 0.01, 0.0, 0.0]; e_gen = [0.03, -0.05, 0.02, 0.011]
for th, al in [(50, 0), (50, 40), (50, 45), (63, 17), (38, 45), (60, 71)]:
    lg = ligands(rad(th), rad(al)); ff, fd = quadrature(lg); Vm = multipole(lg, 0)
    assert abs(ff-Vm[:7, :7]).max() < 1e-6 and abs(fd-Vm[:7, 7:]).max() < 3e-5
    B, Ba, Va = closed(bf, rad(th), rad(al)), closed(b_aom(e_gen), rad(th), rad(al)), aom(lg, e_gen)
    for k, q in Cm:
        if k in (2, 4, 6):
            assert abs(project(ff, k, q)-B.get((k, q), 0)) < 3e-6
            assert abs(project(Va, k, q)-Ba.get((k, q), 0)) < 1e-11
        elif k % 2:
            assert abs(project(fd, k, q)-B.get((k, q), 0)) < 1e-4
B20q = lambda t, al: project(quadrature(ligands(t, al))[0], 2, 0).real
root_pc = [brentq(B20q, 0.7, 1.2, args=(rad(a),), xtol=1e-10) for a in (45, 20)]
root_ao = [brentq(lambda t: project(aom(ligands(t, rad(45)), e), 2, 0).real, 0.7, 1.2)
           for e in (e_ex, e_gen)]
assert max(abs(np.array(root_pc+root_ao)-magic)) < 1e-6
slope = (B20q(magic+1e-3, pi/4)-B20q(magic-1e-3, pi/4))/2e-3
assert abs(slope/(-8*sqrt(2)*bf[2])-1) < 1e-4
assert b_aom(e_gen)[2] < 0 and project(aom(ligands(rad(50), pi/4), e_gen), 2, 0).real < 0
cube = quadrature(ligands(magic, 0))[0]
r4 = (project(cube, 4, 4)/project(cube, 4, 0)).real; r6 = (project(cube, 6, 4)/project(cube, 6, 0)).real
assert abs(r4+sqrt(5/14)) < 1e-4 and abs(r6-sqrt(3.5)) < 2e-3
tw = brentq(lambda a: project(aom(ligands(rad(50), a), e_ex), 4, 4).real, 0.2, 1.3)
t64 = brentq(lambda t: project(aom(ligands(t, 0.3), e_ex), 6, 4).real, 1.0, 1.5)
assert abs(tw-pi/4) < 1e-9 and abs(cos(t64)**2-1/11) < 1e-9
xyz = lambda t, p: np.array([sin(t)*cos(p), sin(t)*sin(p), cos(t)])
def edge_diff(t):
    P = [xyz(*x) for x in ligands(t, pi/4)]
    return np.linalg.norm(P[0]-P[1]) - np.linalg.norm(P[0]-P[4])
t_eq = brentq(edge_diff, 0.7, 1.3); assert abs(np.tan(t_eq)-8**0.25) < 1e-9
B44u = project(quadrature(ligands(rad(50), pi/4, rad(60)))[0], 4, 4)
assert abs(B44u+0.25j*sqrt(70)*bf[4]*(sin(rad(50))**4-sin(rad(60))**4)) < 3e-6 and abs(B44u) > 1e-3
ff50 = quadrature(ligands(rad(50), pi/4))[0]; ff50 = ff50 - np.trace(ff50)/7*np.eye(7)
B50 = closed(bf, rad(50), pi/4)
Em = sum(B50[k, 0]*np.diag(Cm[k, 0])[:7] for k in (2, 4, 6))
assert abs(np.sort(Em)-eigvalsh(ff50)).max() < 3e-6

# two electrons in f+d: Coulomb multipoles k>=1, spin-orbit, ligand field
h = 1e-3; rg = h*np.arange(1, 20001); dens = [p(rg) for p in rho]
g = np.zeros((12,)*4); Fk = {}
for k in range(1, 7):
    pots = [h*(np.cumsum(d*rg**k)/rg**(k+1)
               + rg**k*(np.cumsum((d/rg**(k+1))[::-1])[::-1]-d/rg**(k+1))) for d in dens]
    Rk = HA*h*np.array([[d @ p for p in pots] for d in dens]); Rk = (Rk+Rk.T)/2; Fk[k] = Rk[0, 0]
    ang = sum(np.einsum('pr,sq->pqrs', Cm[k, q], Cm[k, q]) for q in range(-k, k+1))
    g += ang*Rk[ptype[:, None, :, None], ptype[None, :, None, :]]
pairs = [(i, j) for i in range(24) for j in range(i+1, 24)]
A = np.zeros((576, len(pairs)))
for n, (i, j) in enumerate(pairs):
    A[24*i+j, n], A[24*j+i, n] = 1/sqrt(2), -1/sqrt(2)
I2, I12, I24 = np.eye(2), np.eye(12), np.eye(24)
two = lambda x: A.T @ (np.kron(x, I24)+np.kron(I24, x)) @ A
coul = lambda t: A.T @ np.einsum('pqrs,ac,bd->paqbrcsd', t, I2, I2).reshape(576, 576) @ A
sz, sp = np.diag([0.5, -0.5]), np.array([[0., 1.], [0., 0.]])
ls = np.kron(Lz, sz)+0.5*(np.kron(Lp, sp.T)+np.kron(Lp.T, sp))
g_f = np.zeros_like(g); g_f[:7, :7, :7, :7] = g[:7, :7, :7, :7]
G, Gf = coul(g), coul(g_f)
H1 = two(SO*ls+GAP*np.kron(np.diag(shell*1.0), I2))
Jz = two(np.kron(Lz, I2)+np.kron(I12, sz)); Jp = two(np.kron(Lp, I2)+np.kron(I12, sp))
J2 = Jp.T @ Jp+Jz @ Jz+Jz; M = np.rint(np.diag(Jz)).astype(int)
nd = np.array([shell[i//2]+shell[j//2] for i, j in pairs]); f2 = np.where(nd == 0)[0]
sub = lambda X, i: X[np.ix_(i, i)]
assert abs((G+H1) @ J2-J2 @ (G+H1)).max() < 1e-9
ec = eigvalsh(sub(G, f2)); assert np.sum(ec < ec[0]+1e-8) == 33
Mf, J2f = M[f2], sub(J2, f2)
field = lambda V: two(np.kron(V, I2))
Hf = lambda th, al: sub(G+H1+field(multipole(ligands(th, al))), f2)
comm = lambda H, d: abs(H*(d[:, None]-d[None, :])).max()
def block(H, Mv, m):
    i = np.where(Mv == m)[0]; e, v = eigh(sub(H, i))
    U = np.zeros((len(Mv), len(i)), complex); U[i] = v
    return e, U
def exact_gap(H, Mv, r):
    e = eigvalsh(sub(H, np.where(Mv % 4 == r)[0])); return e[1]-e[0]
def pt_gap4(H, Mv):
    ep, up = block(H, Mv, 4); um = block(H, Mv, -4)[1]; e0, u0 = block(H, Mv, 0)
    return 2*abs(np.sum((up[:, 0].conj() @ H @ u0)*(u0.conj().T @ H @ um[:, 0])/(ep[0]-e0)))
Vq = np.zeros((12, 12), complex); Vq[:7, :7] = ff50
Hq = sub(G+H1+field(Vq), f2); H40 = Hf(rad(50), rad(40))
assert comm(Hq, Mf) < 1e-5 and comm(H40, Mf) > 1e-4
levels = {}
for th in (rad(50), magic, rad(60)):
    H = Hf(th, pi/4); allb = np.sort(np.concatenate([block(H, Mf, m)[0] for m in range(-6, 7)]))
    assert abs(allb-eigvalsh(H)).max() < 1e-10
    for m in range(1, 7):
        assert abs(block(H, Mf, m)[0]-block(H, Mf, -m)[0]).max() < 1e-10
    e = np.array([block(H, Mf, m)[0][0] for m in range(5)]); levels[th] = e-e.min()
assert levels[rad(50)].argmin() == 4 and levels[rad(60)].argmin() <= 1 and levels[magic].max() > 1e-3
ej, vj = eigh(J2f); u4 = block(Hf(rad(50), pi/4), Mf, 4)[1][:, 0]
wJ4 = np.sum(abs(vj[:, abs(ej-20) < 1e-6].T @ u4)**2); assert 1e-5 < 1-wJ4 < 0.1
g4, g4p, g2 = exact_gap(H40, Mf, 0), pt_gap4(H40, Mf), exact_gap(H40, Mf, 2)
g2p = 2*abs(block(H40, Mf, 2)[1][:, 0].conj() @ H40 @ block(H40, Mf, -2)[1][:, 0])
ratio = g4/exact_gap(Hf(rad(50), rad(42.5)), Mf, 0)
assert abs(g4/g4p-1) < 1e-2 and abs(g2/g2p-1) < 1e-2
assert abs(ratio/(cos(rad(80))/cos(rad(85)))**2-1) < 1e-2
w4 = np.sum(abs(eigh(H40)[1][abs(Mf) == 4, 0])**2)
Vfull = field(multipole(ligands(rad(50), pi/4))); Hall = G+H1+Vfull
S8 = (-1.0)**nd*np.exp(-1.25j*pi*M)
assert comm(Hall, S8) < 1e-10 and comm(Hall, M) > 1e-3
gd, gdp, gd0 = exact_gap(Hall, M, 0), pt_gap4(Hall, M), exact_gap(Gf+H1+Vfull, M, 0)
assert gd > 1e-10 and abs(gd/gdp-1) < 1e-2 and gd0 < 1e-12

print(f"Z = {Z}, R = {R_ANG} angstrom, exponents f {ZF}, d {ZD} 1/bohr")
print(f"spin-orbit = {SO} eV, d-f offset = {GAP} eV")
print(f"bohr = {BOHR:.6f} angstrom, hartree = {HA:.5f} eV, 1 eV = {CM:.2f} cm^-1")
for k in rk:
    print(f"<r^{k}>_f = {rk[k]*BOHR**k:.6f} angstrom^{k}, b{k} = {bf[k]:.6f} eV, F^{k} = {Fk[k]:.4f} eV")
print(f"b5 (f-d) = {bf[5]:.6f} eV")
print("AOM e_sigma, e_pi =", e_ex[0], e_ex[1], "eV; b2,b4,b6 =",
      " ".join(f"{v:.6f}" for v in b_aom(e_ex).values()), "eV")
for t in (rad(50), magic, rad(60)):
    B = closed(bf, t, pi/4)
    print(f"theta {deg(t):.4f}: P2,P4,P6 =", " ".join(f"{eval_legendre(k, cos(t)):.5f}" for k in rk))
    print("   B20,B40,B60 =", " ".join(f"{B[k, 0]:.6f}" for k in rk), "eV")
    print("   f2 lowest levels |M|=0..4:", " ".join(f"{x:.5f}" for x in levels[t]), "eV")
print(f"B20(50 deg) = {B50[2, 0]*CM:.1f} cm^-1")
for a in (0, 40, 45):
    ff, fd = quadrature(ligands(rad(50), rad(a)))
    print(f"theta 50, twist {a} (quadrature): B44 = {project(ff, 4, 4).real:.6f}, B64 = "
          f"{project(ff, 6, 4).real:.6f}, Im B54 = {project(fd, 5, 4).imag:.5f} eV")
print(f"arccos(1/sqrt3) = {deg(magic):.4f} deg")
print(f"B20 root, point charge, twist 45 and 20: {deg(root_pc[0]):.4f} {deg(root_pc[1]):.4f} deg")
print(f"B20 root, AOM: {deg(root_ao[0]):.4f} deg; B44 root in twist, AOM: {deg(tw):.4f} deg")
print(f"dB20/dtheta at root = {slope*pi/180:.6f} eV/deg")
print(f"B64 polar root = {deg(t64):.4f} deg; equal-edge theta = {deg(t_eq):.4f} deg")
print(f"cube: B44/B40 = {r4:.4f}, B64/B60 = {r6:.4f}")
print(f"caps 50 and 60 deg, twist 45: Im B44 = {B44u.imag:.6f} eV")
print("f1 orbital levels |m|=0..3, theta 50:", " ".join(f"{x:.5f}" for x in Em[3:]), "eV")
print(f"max|[H,Jz]| f2: twist 45 (quadrature) {comm(Hq, Mf):.1e} eV, twist 40 {comm(H40, Mf):.3e} eV")
print(f"J=4 weight of ground M=4 state = {wJ4:.5f}")
print(f"twist 40: +-2 gap exact {g2:.4e}, first order {g2p:.4e} eV")
print(f"twist 40: +-4 gap exact {g4:.4e}, second order {g4p:.4e} eV ({g4*CM:.3e} cm^-1)")
print(f"gap(40)/gap(42.5) = {ratio:.4f}, cos^2 law {(cos(rad(80))/cos(rad(85)))**2:.4f}")
print(f"twist 40: ground weight outside |M|=4 = {1-w4:.3e}")
print(f"twist 45 with d: max|[H,Jz]| = {comm(Hall, M):.4f} eV, max|[H,S8]| = {comm(Hall, S8):.1e} eV")
print(f"twist 45 with d: +-4 gap exact {gd:.4e}, second order {gdp:.4e} eV ({gd*CM:.3e} cm^-1)")
print(f"same, Coulomb among f only: gap {gd0:.1e} eV")
print("every check passed")
```

It prints:

```
Z = 1.0, R = 2.4 angstrom, exponents f 5.0, d 2.5 1/bohr
spin-orbit = 0.1 eV, d-f offset = 7.0 eV
bohr = 0.529177 angstrom, hartree = 27.21139 eV, 1 eV = 8065.54 cm^-1
<r^2>_f = 0.252026 angstrom^2, b2 = 0.262520 eV, F^2 = 15.3147 eV
<r^4>_f = 0.093158 angstrom^4, b4 = 0.016847 eV, F^4 = 10.2325 eV
<r^6>_f = 0.047478 angstrom^6, b6 = 0.001491 eV, F^6 = 7.5704 eV
b5 (f-d) = 0.011783 eV
AOM e_sigma, e_pi = 0.04 0.01 eV; b2,b4,b6 = 0.039286 0.055714 0.046429 eV
theta 50.0000: P2,P4,P6 = 0.11976 -0.42753 0.05638
   B20,B40,B60 = 0.251524 -0.057621 0.000672 eV
   f2 lowest levels |M|=0..4: 0.12432 0.11318 0.08299 0.04209 0.00000 eV
theta 54.7356: P2,P4,P6 = 0.00000 -0.38889 0.22222
   B20,B40,B60 = 0.000000 -0.052412 0.002650 eV
   f2 lowest levels |M|=0..4: 0.01145 0.00905 0.00333 0.00000 0.01053 eV
theta 60.0000: P2,P4,P6 = -0.12500 -0.28906 0.32324
   B20,B40,B60 = -0.262520 -0.038958 0.003855 eV
   f2 lowest levels |M|=0..4: 0.00000 0.00716 0.02868 0.06683 0.13099 eV
B20(50 deg) = 2028.7 cm^-1
theta 50, twist 0 (quadrature): B44 = 0.024269, B64 = 0.005106, Im B54 = -0.00000 eV
theta 50, twist 40 (quadrature): B44 = 0.004214, B64 = 0.000887, Im B54 = -0.03224 eV
theta 50, twist 45 (quadrature): B44 = -0.000000, B64 = -0.000000, Im B54 = -0.03273 eV
arccos(1/sqrt3) = 54.7356 deg
B20 root, point charge, twist 45 and 20: 54.7356 54.7356 deg
B20 root, AOM: 54.7356 deg; B44 root in twist, AOM: 45.0000 deg
dB20/dtheta at root = -0.051838 eV/deg
B64 polar root = 72.4516 deg; equal-edge theta = 59.2641 deg
cube: B44/B40 = -0.5976, B64/B60 = 1.8708
caps 50 and 60 deg, twist 45: Im B44 = 0.007687 eV
f1 orbital levels |m|=0..3, theta 50: 0.05675 0.04844 0.01227 -0.08909 eV
max|[H,Jz]| f2: twist 45 (quadrature) 1.0e-12 eV, twist 40 5.202e-03 eV
J=4 weight of ground M=4 state = 0.99715
twist 40: +-2 gap exact 1.1600e-03, first order 1.1600e-03 eV
twist 40: +-4 gap exact 1.0066e-06, second order 1.0066e-06 eV (8.118e-03 cm^-1)
gap(40)/gap(42.5) = 3.9696, cos^2 law 3.9696
twist 40: ground weight outside |M|=4 = 4.636e-06
twist 45 with d: max|[H,Jz]| = 0.0376 eV, max|[H,S8]| = 5.6e-16 eV
twist 45 with d: +-4 gap exact 8.5566e-08, second order 8.5569e-08 eV (6.901e-04 cm^-1)
same, Coulomb among f only: gap 8.9e-16 eV
every check passed
```
